# Why Two Coupled Dangling Bonds Split Unequally About Their On-Site Energy: verification in Python

```python
# Result under test: two equivalent orbitals a, b with on-site energy alpha,
# coupling beta = <a|H|b> and overlap S = <a|b> have the levels
#   bonding     alpha + g/(1+S),   antibonding  alpha - g/(1-S),
# where g = beta - alpha*S < 0 is the reduced coupling.
# They are unequally spaced about alpha whenever S > 0.
# Printed energies are in eV and printed lengths in nm; the molecular
# geometries are built in angstrom.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, sqrtm
from scipy.optimize import brentq
from pyscf import gto, dft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KB = const.k / const.e


def diagonalize(alpha, beta, S, mismatch=0.0):
    H = [[alpha - mismatch / 2, beta], [beta, alpha + mismatch / 2]]
    return eigh(H, [[1.0, S], [S, 1.0]], eigvals_only=True)


def closed_form(alpha, beta, S):
    g = beta - alpha * S
    return np.array([alpha + g / (1 + S), alpha - g / (1 - S)])


# --- round-parameter example and the closed formula
alpha, beta, S = 0.0, -1.0, 0.2
levels = diagonalize(alpha, beta, S)
for case in [(0, -1, 0.2), (-5, -2, 0.2), (1.3, -0.4, 0.35), (-8, -4, 0.1)]:
    assert np.allclose(diagonalize(*case), closed_form(*case), atol=1e-10)
assert np.allclose(np.round(levels, 2), [-0.83, 1.25])
no_overlap = diagonalize(alpha, beta, 0.0)
assert abs(no_overlap.sum()) < 1e-12

# --- moving the energy zero: the coupling must move as well
shift = -5.0
shifted_right = diagonalize(alpha + shift, beta + shift * S, S)
shifted_wrong = diagonalize(alpha + shift, beta, S)
assert np.allclose(shifted_right - shift, levels, atol=1e-10)
assert np.ptp(shifted_wrong) < 1e-10

# --- symmetric orthogonalisation by numerical matrix root
root_inverse = np.linalg.inv(np.real(sqrtm(np.array([[1, S], [S, 1]]))))
h_orth = root_inverse @ np.array([[alpha, beta], [beta, alpha]]) @ root_inverse
site_orth, t_orth = h_orth[0, 0], h_orth[0, 1]
g = beta - alpha * S
assert abs(site_orth - (alpha - g * S / (1 - S**2))) < 1e-10
assert abs(t_orth - g / (1 - S**2)) < 1e-10
assert abs(levels.mean() - site_orth) < 1e-10

# --- sums of orbital energies for one to four electrons
sums = [float(np.dot(n, levels)) for n in [(1, 0), (2, 0), (2, 1), (2, 2)]]
threshold = brentq(lambda s: np.dot((2, 1), diagonalize(0, -1, s)), 0.01, 0.9)
assert abs(threshold - 1 / 3) < 1e-8
assert sums[1] < 0 < sums[3]

# --- explicit silicon dangling orbitals: two facing SiH3 radicals
BOND = 1.48  # Si-H length in angstrom, tetrahedral angles
half = [("Si", (0.0, 0.0, 0.0))]
for angle in np.arange(3) * 2 * np.pi / 3:
    radius = BOND * np.sqrt(8) / 3
    half.append(("H", (radius * np.cos(angle), radius * np.sin(angle),
                       -BOND / 3)))
radical = gto.M(atom=half, basis="6-31g*", spin=1, verbose=0)
mf_radical = dft.ROKS(radical)
mf_radical.xc = "PBE"
mf_radical.grids.level = 1
mf_radical.max_cycle = 100
mf_radical.kernel()
assert mf_radical.converged
dangling = mf_radical.mo_coeff[:, mf_radical.mo_occ == 1][:, 0]
# inversion through the pair centre reverses functions of odd l
parity = np.array([(-1) ** "spdf".index(label[2][-1])
                   for label in radical.ao_labels(fmt=False)])
orb_a = np.concatenate([dangling, np.zeros_like(dangling)])
orb_b = np.concatenate([np.zeros_like(dangling), parity * dangling])


def make_pair(distance):  # Si-Si distance in angstrom
    other = [(s, (-x, -y, distance - z)) for s, (x, y, z) in half]
    return gto.M(atom=half + other, basis="6-31g*", verbose=0)


def pair_overlap(distance):
    return orb_a @ make_pair(distance).intor("int1e_ovlp") @ orb_b


def solve_pair(distance):
    mol = make_pair(distance)
    mf = dft.RKS(mol)
    mf.xc = "PBE"
    mf.grids.level = 1
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    fock = mf.get_fock() * HARTREE
    site_a, site_b = orb_a @ fock @ orb_a, orb_b @ fock @ orb_b
    assert abs(site_a - site_b) < 5e-3  # numerical integration grid
    return mol, mf, fock, (site_a + site_b) / 2, orb_a @ fock @ orb_b


distance = brentq(lambda d: pair_overlap(d) - S, 2.5, 8.0, xtol=1e-6)
mol, mf, fock, alpha_si, beta_si = solve_pair(distance)
overlap_matrix = mol.intor("int1e_ovlp")
g_si = beta_si - alpha_si * S
assert g_si < 0
bonding, antibonding = orb_a + orb_b, orb_a - orb_b
norms = [v @ overlap_matrix @ v for v in (bonding, antibonding)]
assert np.allclose(norms, [2 * (1 + S), 2 * (1 - S)], atol=1e-4)
bonding, antibonding = bonding / norms[0]**0.5, antibonding / norms[1]**0.5
levels_si = np.array([v @ fock @ v for v in (bonding, antibonding)])
assert np.allclose(levels_si, closed_form(alpha_si, beta_si, S), atol=5e-3)
full_levels, weights = [], []
for vector, occupation in ((bonding, 2), (antibonding, 0)):
    weight = (mf.mo_coeff.T @ overlap_matrix @ vector) ** 2
    index = int(np.argmax(weight))
    assert mf.mo_occ[index] == occupation
    full_levels.append(mf.mo_energy[index] * HARTREE - alpha_si)
    weights.append(weight[index])

# --- approach of the silicon atoms by 0.01 nm
closer = distance - 0.1
_, _, _, alpha_close, beta_close = solve_pair(closer)
S_close = pair_overlap(closer)
levels_close = diagonalize(alpha_close, beta_close, S_close) - alpha_close

# --- oxide field and site mismatch
z_matrix = mol.intor("int1e_r")[2] * BOHR_NM
separation = orb_b @ z_matrix @ orb_b - orb_a @ z_matrix @ orb_a
field_MV_cm = 5.0
field_drop = abs(field_MV_cm * 0.1 * separation)  # 1 MV/cm = 0.1 V/nm
levels_field = diagonalize(alpha, beta, S, field_drop)
mismatch = 0.3
levels_mismatch = diagonalize(alpha, beta, S, mismatch)

# --- electron repulsion in orthogonalised orbitals
left = (bonding + antibonding) / np.sqrt(2)
right = (bonding - antibonding) / np.sqrt(2)
coulomb = mf.get_j(mol, np.outer(left, left)) * HARTREE
U_same, U_other = left @ coulomb @ left, right @ coulomb @ right
dielectric = 2.1
U_eff = (U_same - U_other) / dielectric
two_electron = (np.kron(h_orth, np.eye(2)) + np.kron(np.eye(2), h_orth)
                + np.diag([U_eff, 0, 0, U_eff]))
ground = np.linalg.eigvalsh(two_electron)[0]
ground_formula = (2 * site_orth + U_eff / 2
                  - np.sqrt(U_eff**2 / 4 + 4 * t_orth**2))
assert abs(ground - ground_formula) < 1e-10
mean_field = 2 * levels[0] + U_eff / 2
correlation = ground - mean_field
assert correlation < 0

# --- temperature and host gaps
temperature = 398.0
splitting = levels[1] - levels[0]
boltzmann = np.exp(-splitting / (KB * temperature))
gap_si, gap_oxide = 1.1, 9.0
assert gap_si < splitting < gap_oxide


def show(label, values, unit, digits=3):
    text = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("ROUND-PARAMETER PAIR")
show("on-site energy, coupling", [alpha, beta], "eV")
show("overlap", S, "")
show("bonding, antibonding level", levels, "eV", 4)
show("levels with overlap set to zero", no_overlap, "eV")
show("upward shift / downward shift", -levels[1] / levels[0], "")
show("splitting", splitting, "eV", 4)
show("orthogonalised on-site energy, coupling", [site_orth, t_orth], "eV", 4)
show("energy zero moved: new on-site energy", alpha + shift, "eV")
show("correctly moved coupling", beta + shift * S, "eV")
show("levels, coupling moved too", shifted_right, "eV", 4)
show("levels, coupling wrongly kept", shifted_wrong, "eV", 4)
show("orbital-energy sums, 1 to 4 electrons", sums, "eV", 4)
show("overlap where 3-electron sum is zero", threshold, "", 4)
print("FACING SiH3 PAIR, PBE/6-31G*")
show("Si-H length used", BOND / 10, "nm")
show("Si-Si distance for overlap 0.2", distance / 10, "nm", 4)
show("on-site energy, raw coupling", [alpha_si, beta_si], "eV")
show("reduced coupling", g_si, "eV")
show("two-orbital levels from on-site energy", levels_si - alpha_si, "eV")
show("full-basis levels from on-site energy", full_levels, "eV")
show("weight of two-orbital states in them", weights, "")
show("isolated-radical orbital, mean of spin-up and spin-down energies (ROKS)",
     dangling @ mf_radical.get_fock() @ dangling * HARTREE, "eV")
print("SIZE OF NEGLECTED EFFECTS")
show("overlap with Si atoms 0.01 nm closer", S_close, "")
show("SiH3-pair levels then, from on-site energy", levels_close, "eV")
show("oxide field (rough input)", field_MV_cm, "MV/cm", 1)
show("separation of orbital centroids", separation, "nm")
show("site difference from field", field_drop, "eV")
show("round-parameter levels in field", levels_field, "eV", 4)
show("site mismatch (rough input)", mismatch, "eV")
show("round-parameter levels with mismatch", levels_mismatch, "eV", 4)
show("bare repulsion, same site, other site", [U_same, U_other], "eV")
show("optical dielectric constant (rough input)", dielectric, "", 1)
show("screened repulsion difference", U_eff, "eV")
show("two-electron energy, mean field", mean_field, "eV")
show("two-electron energy, two-site model", ground, "eV")
show("correlation energy", correlation, "eV")
show("temperature", temperature, "K", 0)
show("thermal energy kT", KB * temperature, "eV", 4)
print(f"Boltzmann factor of splitting: {boltzmann:.1e}")
show("gaps of Si, SiO2 (rough inputs)", [gap_si, gap_oxide], "eV", 1)
print("done: every assertion held")
```

It prints:

```
ROUND-PARAMETER PAIR
on-site energy, coupling: 0.000, -1.000 eV
overlap: 0.200
bonding, antibonding level: -0.8333, 1.2500 eV
levels with overlap set to zero: -1.000, 1.000 eV
upward shift / downward shift: 1.500
splitting: 2.0833 eV
orthogonalised on-site energy, coupling: 0.2083, -1.0417 eV
energy zero moved: new on-site energy: -5.000 eV
correctly moved coupling: -2.000 eV
levels, coupling moved too: -5.8333, -3.7500 eV
levels, coupling wrongly kept: -5.0000, -5.0000 eV
orbital-energy sums, 1 to 4 electrons: -0.8333, -1.6667, -0.4167, 0.8333 eV
overlap where 3-electron sum is zero: 0.3333
FACING SiH3 PAIR, PBE/6-31G*
Si-H length used: 0.148 nm
Si-Si distance for overlap 0.2: 0.3962 nm
on-site energy, raw coupling: -4.731, -1.735 eV
reduced coupling: -0.789 eV
two-orbital levels from on-site energy: -0.657, 0.986 eV
full-basis levels from on-site energy: -0.592, 0.963 eV
weight of two-orbital states in them: 0.992, 0.994
isolated-radical orbital, mean of spin-up and spin-down energies (ROKS): -4.429 eV
SIZE OF NEGLECTED EFFECTS
overlap with Si atoms 0.01 nm closer: 0.219
SiH3-pair levels then, from on-site energy: -0.714, 1.115 eV
oxide field (rough input): 5.0 MV/cm
separation of orbital centroids: 0.312 nm
site difference from field: 0.156 eV
round-parameter levels in field: -0.8364, 1.2530 eV
site mismatch (rough input): 0.300 eV
round-parameter levels with mismatch: -0.8445, 1.2612 eV
bare repulsion, same site, other site: 10.727, 4.834 eV
optical dielectric constant (rough input): 2.1
screened repulsion difference: 2.806 eV
two-electron energy, mean field: -0.263 eV
two-electron energy, two-site model: -0.692 eV
correlation energy: -0.428 eV
temperature: 398 K
thermal energy kT: 0.0343 eV
Boltzmann factor of splitting: 4.2e-27
gaps of Si, SiO2 (rough inputs): 1.1, 9.0 eV
done: every assertion held
```
